# Relaxation-frequency satellites in the optical line of a diode laser

## Definitions and conventions

A single-mode diode laser holds $S$ photons and $N$ carriers. Its field is $\sqrt S\,e^{i(\omega_Lt+\phi)}$, so $\dot\phi$ is the excess angular frequency and a positive offset lies on the blue side. Fourier components vary as $e^{i\omega t}$, with $\omega$ the offset from $\omega_L$. Spectra are two-sided. A white random force obeys $\langle F_i(t)F_j(t')\rangle=Q_{ij}\,\delta(t-t')$ and has the flat spectrum $Q_{ij}$.

The rate equations are

$$\dot N=\frac Iq-\frac N{\tau_n}-GS+F_N,\qquad \dot S=\Big(G-\frac1{\tau_p}\Big)S+R+F_S,$$
$$\dot\phi=\frac\alpha2G_N(N-\bar N)+F_\phi,\qquad G=\frac{g(N-N_{tr})}{1+\varepsilon S}.$$

Here $I$ is the current, $\tau_n$ and $\tau_p$ are the carrier and photon lifetimes, $G$ is the net gain rate, $N_{tr}$ the carrier number at transparency, $\varepsilon$ the gain compression, and $R=n_{sp}/\tau_p$ the rate of spontaneous emission into the mode. Subscripts on $G$ denote partial derivatives, and $\bar N$ is the mean carrier number. The linewidth factor $\alpha>0$ states that extra carriers raise the gain and lower the refractive index, which raises the frequency. The factor $\tfrac12$ appears because the amplitude grows at half the rate of the power.

The model assumes one mode, small fluctuations, no back-reflections and no technical $1/f$ noise.

## What happens

The optical line consists of a narrow central Lorentzian and two weak, broad satellites near $\pm f_R$, where $f_R$ is the relaxation frequency. Spontaneous emission disturbs the photon number. The carriers respond as a damped oscillator, and through the index they swing the optical frequency at $f_R$. A field whose phase swings at $f_R$ has sidebands there.

## The random forces

In a time $dt$, spontaneous emission adds to the field a random complex increment of mean square $R\,dt$, half of it in each quadrature. The part in phase with the field, $\delta_1$, changes $S$ by $2\sqrt S\,\delta_1$. The other part, $\delta_2$, turns the phase by $\delta_2/\sqrt S$. Hence

$$Q_{SS}=4S\cdot\frac R2=2RS,\qquad Q_{\phi\phi}=\frac R{2S}\equiv D_1,\qquad Q_{S\phi}=0.$$

The carriers have shot noise from every event that changes $N$: pumping at rate $N/\tau_n+GS$, recombination $N/\tau_n$, stimulated emission $RS$ and absorption $(R-G)S$. The sum is $Q_{NN}=2N/\tau_n+2RS$. Emission and absorption change $N$ and $S$ in opposite directions, so $Q_{NS}=-(2R-G)S$.

## The carrier-photon resonance

Let $n$ and $s$ be the deviations from the steady state. Stimulated emission changes by $\delta(GS)=G_NS\,n+(G+SG_S)s$. In the photon equation the steady state gives $G-1/\tau_p=-R/S$. Therefore

$$\dot n=-\Gamma_Nn-bs+F_N,\qquad \dot s=an-\Gamma_Ss+F_S,$$
$$a=G_NS,\quad b=G+SG_S,\quad \Gamma_N=\frac1{\tau_n}+G_NS,\quad \Gamma_S=\frac RS-SG_S.$$

The signs show the mechanism: surplus carriers build up photons ($+an$), and surplus photons consume carriers ($-bs$). Each quantity overshoots because it responds to the other with a delay.

In Fourier space the equations read $(i\omega+\Gamma_N)n+bs=F_N$ and $(i\omega+\Gamma_S)s=an+F_S$. Multiplying the first by $(i\omega+\Gamma_S)$ and inserting the second gives

$$n=\frac{(i\omega+\Gamma_S)F_N-bF_S}{\omega_0^2-\omega^2+i\gamma\omega},\qquad \omega_0^2=ab+\Gamma_N\Gamma_S,\quad\gamma=\Gamma_N+\Gamma_S,$$

with $f_R=\omega_0/2\pi$. Since $b\approx1/\tau_p$ and $a\approx gS$, $\omega_0\approx\sqrt{gS/\tau_p}$.

Near resonance the carriers' own force is weighted by about $\omega_0$ and the photon force by $b\approx1/\tau_p$, which is much larger. I therefore drop $F_N$ here and give its size below. The frequency fluctuation is then

$$\dot\phi=F_\phi-\frac{\alpha G_Nb}{2}\,\frac{F_S}{\omega_0^2-\omega^2+i\gamma\omega}.$$

The two forces are uncorrelated, so their spectra add. With $G_N=a/S$, the second prefactor is $(\alpha ab/2S)^2\,2RS=D_1\alpha^2(ab)^2$, and the frequency-noise spectrum is

$$W(\omega)=D_1+D_0\,\frac{\omega_0^4}{(\omega_0^2-\omega^2)^2+\gamma^2\omega^2},\qquad D_0=D_1\alpha^2\Big(\frac{ab}{\omega_0^2}\Big)^2.$$

The filter multiplying $D_0$ is 1 at zero frequency and $(\omega_0/\gamma)^2$ at resonance. The same carrier noise thus broadens the central line at low frequency and produces the satellites at $f_R$.

## From frequency noise to the optical line

The line depends on the variance $V(t)$ of the phase change in a time $t$. The direct part contributes $D_1t$. The carrier part $x$ of $\dot\phi$ has the spectrum of a driven oscillator, $\ddot x+\gamma\dot x+\omega_0^2x=\omega_0^2\xi$, where $\xi$ is white with strength $D_0$. In the stationary state $\langle x\dot x\rangle=0$, and

$$0=\frac{d\langle\dot x^2\rangle}{dt}=-2\gamma\langle\dot x^2\rangle+\omega_0^4D_0,\qquad 0=\frac{d\langle x\dot x\rangle}{dt}=\langle\dot x^2\rangle-\omega_0^2\langle x^2\rangle,$$

so $C_0\equiv\langle x^2\rangle=D_0\omega_0^2/2\gamma$. The correlation $C(t)$ of $x$ obeys the undriven equation for $t>0$, with $C(0)=C_0$ and $\dot C(0)=0$. With $\Omega^2=\omega_0^2-\gamma^2/4$,

$$C(t)=C_0e^{-\gamma t/2}\Big[\cos\Omega t+\frac{\gamma}{2\Omega}\sin\Omega t\Big]=C_0\,\mathrm{Re}\big[Ae^{-pt}\big],$$

where $p=\gamma/2-i\Omega$ and $A=1-i\gamma/2\Omega=-ip^*/\Omega$. Integrating $x$ twice gives

$$2\int_0^t(t-u)C(u)\,du=2C_0\,\mathrm{Re}\Big[\frac{A}{p}t-\frac{A}{p^2}\big(1-e^{-pt}\big)\Big].$$

Write $p^*=\omega_0e^{i\theta}$, so that $\cos\theta=\gamma/2\omega_0$ and $\sin\theta=\Omega/\omega_0$. Because $1/p=p^*/\omega_0^2$, we have $A/p=-ie^{2i\theta}/\Omega$, whose real part is $\sin2\theta/\Omega=\gamma/\omega_0^2$. The linear term is therefore $D_0t$. Likewise $A/p^2=-ie^{3i\theta}/(\Omega\omega_0)$. With $D=D_1+D_0$,

$$V(t)=Dt+\frac{D_0\omega_0}{\gamma\Omega}\Big[e^{-\gamma t/2}\sin(\Omega t+3\theta)-\sin3\theta\Big].$$

For light damping $\theta\to\pi/2$, and this becomes

$$V(t)\approx Dt+B\big(1-e^{-\gamma t/2}\cos\Omega t\big),\qquad B=D_0/\gamma.$$

The phase is Gaussian in the linear model. With amplitude noise left out until a later section, the normalized field correlation is therefore $e^{-V/2}$. For $B\ll1$ the ringing term can be expanded:

$$e^{-V/2}\approx e^{-B/2}e^{-Dt/2}\Big[1+\frac B2e^{-\gamma t/2}\cos\Omega t\Big].$$

The spectrum per unit frequency $f$ is twice the real part of $\int_0^\infty e^{-V/2}e^{-2\pi ift}dt$. The first term gives a Lorentzian of peak $4/D$ and full width $D/2\pi$. The cosine splits into two exponentials, each giving a Lorentzian at $\pm\Omega/2\pi$. Relative to the central line, to leading order in $B$:

- each satellite carries the power fraction $B/4=D_0/4\gamma$;
- its full width is $(\gamma+D)/2\pi$;
- its peak is lower than the line centre by the factor

$$h=\frac{B/(\gamma+D)}{4/D}=\frac{D_0D}{4\gamma(\gamma+D)}\approx\Big(\frac{\text{central width}}{2\times\text{satellite width}}\Big)^2 .$$

The last form needs $D\ll\gamma$ and $\alpha^2\gg1$. The satellites are weak because the central line is much narrower than the relaxation resonance.

## Where the maximum lies, and when it disappears

Far from the centre the phase component is $\dot\phi/i\omega$, so the line density is $W/\omega^2$. Damping already places the maximum of $W$ slightly below $f_R$, and the factor $1/\omega^2$ pulls the maximum of the line density lower still. With $u=\omega^2/\omega_0^2$ and $r=\gamma^2/\omega_0^2$, the resonant part is largest where $u(1-u)^2+ru^2$ is smallest. Setting the derivative to zero gives

$$3u^2-(4-2r)u+1=0,\qquad u=\frac{2-r+\sqrt{(2-r)^2-3}}3\approx1-r .$$

The maximum thus lies near $f_R(1-\gamma^2/2\omega_0^2)$. For light damping, half of this shift is already present in $W$ and half comes from the factor $1/\omega^2$. The root is real for $r<2-\sqrt3$, that is, for $\gamma<0.518\,\omega_0$. With stronger damping this resonant part has no separate peak. Just above the limit it still forms a shoulder on the central line, which fades as the damping grows further.

## How large: a 1550 nm laser

Take $\tau_p=2$ ps, $\tau_n=2$ ns, $g=5000\ \mathrm{s^{-1}}$ per carrier, $N_{tr}=10^8$, $\varepsilon=2\times10^{-8}$, $n_{sp}=2$ and $\alpha=5$. At $S=2\times10^5$ photons the current is 32 mA, twice the threshold of 16 mA. If half of the photon loss is output, each facet emits 3.2 mW.

In units of $\mathrm{ns^{-1}}$, $a=0.996$, $b=498$, $\Gamma_N=1.50$ and $\Gamma_S=2.00$. Then

$$\omega_0=\sqrt{0.996\times498+1.50\times2.00}=22.3\ \mathrm{rad/ns},\qquad\gamma=3.49\ \mathrm{ns^{-1}},$$

so $f_R=3.56$ GHz, or 28.5 pm in wavelength. The direct phase diffusion is $D_1=10^{12}/(4\times10^5)=2.5\ \mathrm{\mu s^{-1}}$. The carriers add $D_0=61.8\ \mathrm{\mu s^{-1}}$, which widens the central line from 0.40 to 10.2 MHz.

The satellites are 566 MHz wide, and the estimate for their height is $(10.2/1132)^2\approx8\times10^{-5}$, or $-41$ dB. A numerical Fourier transform of $e^{-V/2}$ with the full $V(t)$ gives $-40.9$ dB, with the maximum at 3.51 GHz. Each satellite holds about 0.4 % of the power. It stands 16 dB above the wing of the central Lorentzian, which is the resonant gain $(\omega_0/\gamma)^2\approx41$ times $D_0/D$.

Changing only the current, and with it $S$, gives the values below. The heights come from the same transform, $f_R$ and the central width from the formulas above. They count phase noise only. Amplitude noise and the carrier force together raise the heights by 0.2 to 0.3 dB.

| $S$ | $f_R$ (GHz) | Central width (MHz) | Height (dB) |
|---|---|---|---|
| $1\times10^5$ | 2.52 | 20.5 | $-30.2$ |
| $2\times10^5$ | 3.56 | 10.2 | $-40.9$ |
| $4\times10^5$ | 5.02 | 5.1 | $-52.2$ |

The offset grows as $\sqrt S$, while $D$ falls as $1/S$. Since $h\propto D^2/\gamma^2$, doubling $S$ lowers the height by 6 dB at constant damping and by 12 dB if $\gamma\propto S$. The table lies nearer the second case because stimulated emission and gain compression supply most of the damping.

## The part played by amplitude noise

The sideband field relative to the carrier is $s/2S+i\phi$. For the dominant force $F_S$, the carrier equation gives $n=-bs/(i\omega+\Gamma_N)$, and $\phi=\alpha G_Nn/(2i\omega)$. Hence

$$\phi=\frac{s}{2S}\,\frac{\alpha\,ab}{\omega(\omega-i\Gamma_N)}\approx\frac{s}{2S}\,\alpha\Big(1+\frac{i\Gamma_N}{\omega}\Big)\quad\text{at }\omega=\pm\omega_0 .$$

The satellite power is therefore proportional to

$$\Big|1+i\alpha\Big(1+\frac{i\Gamma_N}\omega\Big)\Big|^2=\Big(1-\frac{\alpha\Gamma_N}{\omega}\Big)^2+\alpha^2 .$$

The red satellite ($\omega=-\omega_0$) is the stronger one. Here $\alpha\Gamma_N/\omega_0=0.335$, and the red-to-blue ratio is $26.8/25.4\approx1.05$. On average, amplitude noise adds 4 % to the phase-only satellite. The neglected carrier force adds 0.9 % to the satellite and about 0.6 % to the central width.

With $\alpha=0$ the bracket equals 1 instead of about $1+\alpha^2=26$. Weak satellites of pure amplitude noise remain, so the resonance alone is enough to produce satellites, and the index coupling makes them about 26 times stronger in power density. Measured against the line centre, which at $\alpha=0$ is also about 26 times narrower and higher, the height differs by a factor of about 660.

A stochastic simulation of the nonlinear equations for the complex field and the carriers shows the separate roles. The line density, as a fraction of total power, was averaged over 1 GHz bands centred on $\pm f_R$ in runs of 49 ns:

- normal laser, 400 runs: $3.2\ \mathrm{THz^{-1}}$, with a red-to-blue ratio of 1.05;
- $\alpha=0$, 100 runs: $0.124\ \mathrm{THz^{-1}}$, lower by a factor of 26;
- carriers held at their mean, 100 runs: $0.010\ \mathrm{THz^{-1}}$, lower by a factor of about 320.

In the last case the linear density is $D_1/\omega^2+D_1/(\omega^2+\Gamma_S^2)$, which falls steadily and has no peak.

## Comparison with real devices

The parameters are rough typical values for a bulk InGaAsP/InP laser. Quantum-well devices can have a smaller $\alpha$, which narrows the line. The constant carrier lifetime is a simplification. If all recombination were of the Auger type, with a rate proportional to $N^3$, small deviations would decay at $3/\tau_n$. At the same mean recombination rate, $\gamma$ would rise to $4.5\ \mathrm{ns^{-1}}$ and the satellites would drop by 2.2 dB. The larger $\Gamma_N$ would also raise the red-to-blue ratio from 1.05 to about 1.09. Self-heating matters less. At a bias of 1.2 V the laser takes in about 38 mW and emits 6.4 mW as light. The rest becomes heat, and a thermal resistance of 50 K/W then gives a rise of 1.6 K. If the threshold grows as $e^{T/T_0}$ with $T_0=60$ K and the gain slope $g$ stays the same, $f_R$ falls by 1.4 % at fixed current. If a smaller $g$ caused the whole rise in threshold, $f_R$ would fall by 3.9 %. Back-reflections can change both the linewidth and the damping, and their effect is not estimated here.

## What to do about it

**Raise the bias.** With the other laser parameters fixed, this moves the satellites outward and lowers them, as the table shows. Because $\gamma$ grows faster than $\omega_0$, the maximum in this model stalls near 10.6 GHz at $S\approx3\times10^6$, about sixteen times threshold, and then turns into a shoulder. In real devices the benefit is limited by heating, and also because the linewidth can stop falling as $1/S$ at high power.

**Choose a smaller $\alpha$.** For $D\ll\gamma$, $h\propto\alpha^2(1+\alpha^2)$. Going from 5 to 2.5 with all else fixed lowers the phase-noise satellites by a factor of about $650/45\approx14$, or roughly 11.5 dB. With amplitude noise and the carrier force included, the drop is about 11.0 dB.

**Filter the light.** An optical filter that passes the central line and is much narrower than $2f_R$ removes most of the satellite power.

**Allow for the resolution of the analyser.** Suppose its bandwidth $\Delta f$ is well above the central width and well below the satellite width. The central reading then contains most of the line (about 93 % for a rectangular passband of $\Delta f=100$ MHz here, 90 % for a Gaussian one of that full width), while the satellite reading is its density times $\Delta f$. The apparent height is

$$\frac{B}{\gamma+D}\,\Delta f\approx(0.0050\ \mathrm{GHz^{-1}})\,\Delta f ,$$

which is $-33$ dB for $\Delta f=100$ MHz, against a true peak ratio of $-41$ dB. A quoted satellite level therefore needs its resolution bandwidth.

**Budget for the fast phase swing.** The ringing part of the phase has variance $B/2$, which is 0.09 rad rms in this example. A coherent receiver whose phase tracking is much slower than $f_R$ leaves this swing uncorrected.
